**Polarizability of metastable helium: line terms, sum-rule bounds and complete sums**

The program computes α = Σ fₙ/ωₙ² for helium 2 ³S and 2 ¹S, where fₙ are oscillator strengths and ωₙ excitation energies, using a correlated basis with a fixed nucleus and no relativistic terms. R(k) is the sum of fₙωₙᵏ without the first line, and a is the second excitation energy; R(−1), R(0), R(1) and a bound the remainder R(−2). The program asserts the virial theorem, agreement of length and velocity line strengths, and agreement of explicit sums over states with the sum rules, allowing 3% for the slowly converging S(1). It also asserts that linear programming over nonnegative strength distributions reproduces the lower and improved upper bounds, and that the energy shift in a finite field agrees with the sum over states. A smaller basis must give nearly the same polarizability, and the totals must match the targets 315.6 and 800.3 within 0.15. The output gives line terms of 304.658 and 768.599, intervals of 308.57–320.69 and 780.31–810.50, and full values of 315.631 and 800.324 atomic units. The singlet polarizabilities are converged only to about 0.01, so their last printed digits are not significant. For both states, the strength above energy 1 and its polarizability part depend on how the basis discretizes the continuum; only the rough sizes, about 1 and 0.3, are meaningful. The bounds are evaluated with finite-basis inputs and are not certified by interval arithmetic.

## Check in Python

```python
# Static polarizability of metastable helium, in Hartree atomic units.
# Result under test: alpha = sum f_n/w_n^2 = line term + remainder R(-2), with
#   R(-1)^2/R(0) <= R(-2) <= (R(-1)-(R(0)-a R(-1))^2/(R(1)-a R(0)))/a.
# f_n: oscillator strength; w_n: excitation energy; a: second excitation energy;
# R(k): sum of f_n*w_n^k without the first line. Nonrelativistic, fixed nucleus.
# Correlated basis: polynomial(r1,r2,r12)*exp(-p*r1-q*r2), exchange-symmetrized.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import linprog
from scipy import constants as const

NODES, WEIGHTS = np.polynomial.laguerre.laggauss(12)
# Block: vector factor (0 none, 1 r1, 2 r2), exponents p and q, polynomial degree.
S_BLOCKS = [(0, 2.0, 0.5, 8), (0, 2.2, 1.3, 5)]
P_BLOCKS = [(2, 2.0, 0.5, 7), (1, 2.0, 0.5, 7),
            (2, 2.2, 1.3, 4), (1, 2.2, 1.3, 4)]


def powers(degree):
    return np.array([(i, j, k) for i in range(degree + 1)
                     for j in range(degree + 1 - i)
                     for k in range(degree + 1 - i - j)])


def grid(rate1, rate2):
    """Perimetric quadrature with weight exp(-rate1*r1-rate2*r2)."""
    hx, hy, hz = rate2 / 2, rate1 / 2, (rate1 + rate2) / 2
    x, y, z = [g.ravel() for g in np.meshgrid(
        NODES / hx, NODES / hy, NODES / hz, indexing="ij")]
    w = np.einsum("i,j,k->ijk", WEIGHTS, WEIGHTS, WEIGHTS).ravel()
    r1, r2, r12 = (y + z) / 2, (x + z) / 2, (x + y) / 2
    w = w * r1 * r2 * r12 / (hx * hy * hz)
    v1 = np.array([r1, np.zeros_like(r1)])
    area = np.sqrt((x + y + z) * x * y * z) / 4
    v2 = np.array([(r1**2 + r2**2 - r12**2) / (2 * r1), 2 * area / r1])
    return x, y, z, w, v1, v2


def laguerre(t, degree):
    value = np.polynomial.laguerre.lagvander(t, degree)
    slope = np.zeros_like(value)
    slope[:, 1:] = -np.cumsum(value[:, :-1], axis=1)
    return value, slope


def evaluate(block, x, y, z, v1, v2):
    """Values and gradients, with the common exponential factored out."""
    kind, p, q, degree = block
    i, j, k = powers(degree).T
    lx, dx = laguerre(q * x, degree)
    ly, dy = laguerre(p * y, degree)
    lz, dz = laguerre((p + q) * z, degree)
    f = lx[:, i] * ly[:, j] * lz[:, k]
    fx = q * dx[:, i] * ly[:, j] * lz[:, k]
    fy = p * lx[:, i] * dy[:, j] * lz[:, k]
    fz = (p + q) * lx[:, i] * ly[:, j] * dz[:, k]
    d1, d2, d12 = -fx + fy + fz - p * f, fx - fy + fz - q * f, fx + fy - fz
    r1, r2, r12 = (y + z) / 2, (x + z) / 2, (x + y) / 2
    u1, u2, u12 = v1 / r1, v2 / r2, (v1 - v2) / r12
    grad = [[u1[d][:, None] * d1 + u12[d][:, None] * d12 for d in (0, 1)],
            [u2[d][:, None] * d2 - u12[d][:, None] * d12 for d in (0, 1)]]
    if kind == 0:
        return [f], grad
    v = v1 if kind == 1 else v2
    values = [v[c][:, None] * f for c in (0, 1)]
    vector_grad = []
    for electron in (0, 1):
        own = float(electron + 1 == kind)
        channels = [v[c][:, None] * grad[electron][d] + own * (c == d) * f
                    for c in (0, 1) for d in (0, 1)]
        vector_grad.append(channels + [own * f])
    return values, vector_grad


def pair(left, right, exchange):
    p, q = right[1:3]
    if exchange:
        p, q = q, p
    x, y, z, w, v1, v2 = grid(left[1] + p, left[2] + q)
    bra = evaluate(left, x, y, z, v1, v2)
    if exchange:
        values, grads = evaluate(right, y, x, z, v2, v1)
        ket = values, grads[::-1]
    else:
        ket = evaluate(right, x, y, z, v1, v2)
    return (x, y, z, w, v1, v2), bra, ket


def product(bra, ket, w):
    return sum(b.T @ (w[:, None] * k) for b, k in zip(bra, ket))


def offsets(blocks):
    return np.cumsum([0] + [len(powers(b[3])) for b in blocks])


def operators(blocks):
    """Overlap, kinetic, potential, D^2, P^2; direct and exchange parts."""
    o = offsets(blocks)
    out = np.zeros((5, 2, o[-1], o[-1]))
    for m, left in enumerate(blocks):
        for n in range(m, len(blocks)):
            for ex in (0, 1):
                geo, bra, ket = pair(left, blocks[n], ex)
                x, y, z, w = geo[:4]
                r1, r2, r12 = (y + z) / 2, (x + z) / 2, (x + y) / 2
                norm = 1.0 if left[0] == 0 else 1 / 3
                mats = [product(bra[0], ket[0], w),
                        sum(product(bra[1][e], ket[1][e], w)
                            for e in (0, 1)) / 2,
                        product(bra[0], ket[0], w * (-2/r1 - 2/r2 + 1/r12))]
                if left[0] == 0:
                    mats.append(product(bra[0], ket[0],
                                        w * (2*r1**2 + 2*r2**2 - r12**2)))
                    total_b = [bra[1][0][d] + bra[1][1][d] for d in (0, 1)]
                    total_k = [ket[1][0][d] + ket[1][1][d] for d in (0, 1)]
                    mats.append(product(total_b, total_k, w))
                for op, mat in enumerate(mats):
                    mat = norm * mat
                    if m == n:
                        mat = (mat + mat.T) / 2
                    out[op, ex, o[m]:o[m+1], o[n]:o[n+1]] = mat
                    out[op, ex, o[n]:o[n+1], o[m]:o[m+1]] = mat.T
    return out


def transition_operators():
    """Length and velocity dipole matrices between S and P functions."""
    os, op = offsets(S_BLOCKS), offsets(P_BLOCKS)
    out = np.zeros((2, 2, os[-1], op[-1]))
    for m, left in enumerate(S_BLOCKS):
        for n, right in enumerate(P_BLOCKS):
            for ex in (0, 1):
                geo, bra, ket = pair(left, right, ex)
                w, v1, v2 = geo[3:]
                length = [(v1[c] + v2[c])[:, None] * bra[0][0] for c in (0, 1)]
                velocity = [bra[1][0][c] + bra[1][1][c] for c in (0, 1)]
                for kind, vec in enumerate((length, velocity)):
                    out[kind, ex, os[m]:os[m+1], op[n]:op[n+1]] = (
                        product(vec, ket[0], w) / 3)
    return out


def solve(overlap, hamiltonian):
    scale = 1 / np.sqrt(np.diag(overlap))
    values, vectors = eigh(overlap * np.outer(scale, scale))
    keep = values > 1e-10
    basis = scale[:, None] * vectors[:, keep] / np.sqrt(values[keep])
    reduced = basis.T @ hamiltonian @ basis
    energies, coefficients = eigh((reduced + reduced.T) / 2)
    return energies, basis @ coefficients


def spectrum(s_ops, p_ops, dipole, root):
    es, cs = solve(s_ops[0], s_ops[1] + s_ops[2])
    ep, cp = solve(p_ops[0], p_ops[1] + p_ops[2])
    z = cs.T @ dipole[0] @ cp
    w = ep - es[root]
    f = 2 * w * z[root]**2
    return es, cs, ep, cp, z, w, f


def smaller_mask(blocks):
    return np.concatenate([powers(b[3]).sum(axis=1) < b[3] for b in blocks])


def extreme_remainder(a, moments, exponents, sign):
    """Extremize sum f/w^2 over nonnegative strengths with given moments."""
    w = np.geomspace(a, 50.0, 4000)
    res = linprog(sign * w**-2, A_eq=np.array([w**k for k in exponents]),
                  b_eq=moments, bounds=(0, None), method="highs")
    assert res.success, res.message
    return sign * res.fun


S_ALL, P_ALL, DIP_ALL = operators(S_BLOCKS), operators(P_BLOCKS), transition_operators()
MS, MP = smaller_mask(S_BLOCKS), smaller_mask(P_BLOCKS)
HARTREE = const.physical_constants["Hartree energy"][0]
ALPHA_SI = const.physical_constants["atomic unit of electric polarizability"][0]
print("All values in Hartree atomic units unless a unit is given")
print("Basis functions before reduction (S, P):", len(MS), len(MP))

for name, spin_sign, root, target, nominal_nm in [
        ("2 3S", -1, 0, 315.6, 1083.0), ("2 1S", 1, 1, 800.3, 2058.0)]:
    s_ops = S_ALL[:, 0] + spin_sign * S_ALL[:, 1]
    p_ops = P_ALL[:, 0] + spin_sign * P_ALL[:, 1]
    dip = DIP_ALL[:, 0] + spin_sign * DIP_ALL[:, 1]
    es, cs, ep, cp, z, w, f = spectrum(s_ops, p_ops, dip, root)
    state = cs[:, root]
    kinetic, potential, d2, p2 = [state @ s_ops[k] @ state for k in range(1, 5)]
    assert abs(2 * kinetic + potential) < 2e-5
    assert np.all(w > 0)

    velocity = state @ dip[1] @ cp[:, 0]
    f_velocity = 2 * velocity**2 / w[0]
    assert abs(f_velocity / f[0] - 1) < 1e-3
    wavelength = const.h * const.c / (w[0] * HARTREE) * 1e9
    assert abs(wavelength - nominal_nm) < 1.5

    # The S(1) sum converges slowly because of the nuclear cusp.
    sm1, s1 = 2 * d2 / 3, 2 * p2 / 3
    sums = [np.sum(f / w), np.sum(f), np.sum(f * w)]
    for computed, rule, tolerance in zip(sums, (sm1, 2.0, s1), (1e-3, 1e-3, 0.03)):
        assert abs(computed / rule - 1) < tolerance, (computed, rule)

    line = f[0] / w[0]**2
    alpha = np.sum(f / w**2)
    remainder = np.sum(f[1:] / w[1:]**2)
    # Allowance: rounding of the target plus basis truncation.
    assert abs(alpha - target) < 0.15, alpha

    a = w[1]
    rm1, r0, r1 = sm1 - f[0] / w[0], 2 - f[0], s1 - f[0] * w[0]
    lower = rm1**2 / r0
    upper_trk, upper_simple = r0 / a**2, rm1 / a
    upper = (rm1 - (r0 - a * rm1)**2 / (r1 - a * r0)) / a
    assert lower < remainder < upper < upper_simple < upper_trk
    lp_low = extreme_remainder(a, [rm1, r0], [-1, 0], 1)
    lp_high = extreme_remainder(a, [rm1, r0, r1], [-1, 0, 1], -1)
    assert abs(lp_low / lower - 1) < 1e-3
    assert abs(lp_high / upper - 1) < 1e-3

    # D states affect only fourth order, so S and P states suffice here.
    field = 5e-5
    hamiltonian = np.block([[np.diag(es), field * z],
                            [field * z.T, np.diag(ep)]])
    energies, vectors = eigh(hamiltonian)
    followed = np.argmax(np.abs(vectors[root]))
    alpha_field = -2 * (energies[followed] - es[root]) / field**2
    assert abs(alpha_field / alpha - 1) < 1e-3

    small = spectrum(s_ops[:, MS][:, :, MS], p_ops[:, MP][:, :, MP],
                     dip[:, MS][:, :, MP], root)
    alpha_small = np.sum(small[6] / small[5]**2)
    assert abs(alpha_small / alpha - 1) < 5e-4
    assert abs(small[5][1] - a) < 1e-4
    high = w > 1.0
    core_strength = np.sum(f[high])
    core_alpha = np.sum(f[high] / w[high]**2)
    assert 0.8 < core_strength < 1.3 and core_alpha < 0.1 * remainder

    print(f"{name}: energy = {es[root]:.8f}")
    print(f"{name}: energy of lowest P state = {ep[0]:.8f}")
    print(f"{name}: first excitation energy = {w[0]:.8f}")
    print(f"{name}: wavelength = {wavelength:.2f} nm")
    print(f"{name}: f length, velocity = {f[0]:.6f}, {f_velocity:.6f}")
    print(f"{name}: line polarizability = {line:.3f}")
    print(f"{name}: line share = {100 * line / alpha:.2f} percent")
    print(f"{name}: <D^2>, <P^2> = {d2:.6f}, {p2:.6f}")
    print(f"{name}: sum rules S(-1), S(1) = {sm1:.6f}, {s1:.6f}")
    print(f"{name}: explicit S(-1), S(0), S(1) = "
          + ", ".join(f"{value:.6f}" for value in sums))
    print(f"{name}: R(-1), R(0), R(1) = {rm1:.6f}, {r0:.6f}, {r1:.6f}")
    print(f"{name}: second excitation energy a = {a:.6f}")
    print(f"{name}: remainder lower bound = {lower:.3f}")
    print(f"{name}: upper bound from R(0) = {upper_trk:.3f}")
    print(f"{name}: upper bound from R(-1) = {upper_simple:.3f}")
    print(f"{name}: improved upper bound = {upper:.3f}")
    print(f"{name}: linear-program bounds = {lp_low:.3f}, {lp_high:.3f}")
    print(f"{name}: explicit remainder = {remainder:.3f}")
    print(f"{name}: alpha interval = {line + lower:.2f} to {line + upper:.2f}")
    print(f"{name}: full polarizability = {alpha:.3f}")
    print(f"{name}: full polarizability = {alpha * ALPHA_SI:.5e} C^2 m^2/J")
    print(f"{name}: finite-field polarizability = {alpha_field:.3f}")
    print(f"{name}: smaller-basis polarizability = {alpha_small:.3f}")
    print(f"{name}: strength above energy 1 = {core_strength:.4f}")
    print(f"{name}: its polarizability part = {core_alpha:.4f}")

print("checks complete")
```

Printed output:

```
All values in Hartree atomic units unless a unit is given
Basis functions before reduction (S, P): 221 310
2 3S: energy = -2.17522938
2 3S: energy of lowest P state = -2.13316418
2 3S: first excitation energy = 0.04206519
2 3S: wavelength = 1083.16 nm
2 3S: f length, velocity = 0.539086, 0.539086
2 3S: line polarizability = 304.658
2 3S: line share = 96.52 percent
2 3S: <D^2>, <P^2> = 22.811089, 4.365343
2 3S: sum rules S(-1), S(1) = 15.207393, 2.910229
2 3S: explicit S(-1), S(0), S(1) = 15.207393, 2.000000, 2.896424
2 3S: R(-1), R(0), R(1) = 2.391899, 1.460914, 2.887552
2 3S: second excitation energy a = 0.117148
2 3S: remainder lower bound = 3.916
2 3S: upper bound from R(0) = 106.452
2 3S: upper bound from R(-1) = 20.418
2 3S: improved upper bound = 16.037
2 3S: linear-program bounds = 3.916, 16.037
2 3S: explicit remainder = 10.974
2 3S: alpha interval = 308.57 to 320.69
2 3S: full polarizability = 315.631
2 3S: full polarizability = 5.20406e-39 C^2 m^2/J
2 3S: finite-field polarizability = 315.629
2 3S: smaller-basis polarizability = 315.631
2 3S: strength above energy 1 = 1.0270
2 3S: its polarizability part = 0.2963
2 1S: energy = -2.14597386
2 1S: energy of lowest P state = -2.12384308
2 1S: first excitation energy = 0.02213078
2 1S: wavelength = 2058.82 nm
2 1S: f length, velocity = 0.376438, 0.376438
2 1S: line polarizability = 768.599
2 1S: line share = 96.04 percent
2 1S: <D^2>, <P^2> = 32.054637, 4.310954
2 1S: sum rules S(-1), S(1) = 21.369758, 2.873969
2 1S: explicit S(-1), S(0), S(1) = 21.369757, 2.000011, 2.859750
2 1S: R(-1), R(0), R(1) = 4.360068, 1.623562, 2.865638
2 1S: second excitation energy a = 0.090828
2 1S: remainder lower bound = 11.709
2 1S: upper bound from R(0) = 196.804
2 1S: upper bound from R(-1) = 48.004
2 1S: improved upper bound = 41.900
2 1S: linear-program bounds = 11.709, 41.900
2 1S: explicit remainder = 31.725
2 1S: alpha interval = 780.31 to 810.50
2 1S: full polarizability = 800.324
2 1S: full polarizability = 1.31956e-38 C^2 m^2/J
2 1S: finite-field polarizability = 800.291
2 1S: smaller-basis polarizability = 800.334
2 1S: strength above energy 1 = 1.0224
2 1S: its polarizability part = 0.2925
checks complete
```
